**Padé bounds for a lepton loop and their convergence in g−2**

The program treats the one-loop polarization \(\hat\Pi=(\alpha/3\pi)z\Phi(z)\), where \(z=Q^2/(4M^2)\), \(M\) is the loop mass and \(\Phi\) is a Stieltjes function. It asserts at 120 digits, for orders 1 to 12 on a grid of \(z\), that \([N-1/N]<\Phi<[N/N]\), that both bounds tighten with \(N\), and that explicit Chebyshev error limits hold. Further assertions cover the pair-current trace, the vertex numerator, the exact remainders and the two-sided comparison with Legendre errors. For a lepton of mass \(m\) and \(\kappa=m^2/(4M^2)\), the errors of the \(g-2\) integral approach \((\alpha/\pi)^2\kappa^2C_j/(12N^4)\), with \(C_0=1.0045\) for the lower and \(C_1=2.3303\) for the upper bound. This law is asserted for equal masses by extrapolation from \(N=32\) and 64, which gives 0.998 and 0.994 of the predicted coefficients. For an electron loop in the muon moment, the output shows a bracket of 1.0932 to 1.0974 in units of \((\alpha/\pi)^2\) at \(N=256\), around the reference 1.09426. There the errors are still only 0.49 and 0.60 of the asymptotic law, because \(N^2\) is not yet large enough compared with \(\kappa\).

## Check in Python

```python
# RESULT UNDER TEST
# One-loop lepton polarization: Pi_hat = (alpha/(3 pi)) z Phi(z), z = Q^2/(4 M^2),
#   Phi(z) = integral_0^1 rho(u)/(1+z u) du,  rho(u) = sqrt(1-u) (1+u/2).
# Pade approximants obey [N-1/N] < Phi < [N/N].  Inserted in the g-2 integral
#   a = (alpha/pi) integral_0^1 (1-x) Pi_hat(x^2 m^2/(1-x)) dx
# they bracket a, with errors -> (alpha/pi)^2 kappa^2 C_j/(12 N^4),
#   kappa = m^2/(4 M^2), C_j = integral_0^inf t^3 K_j(t)/I_j(t) dt,
# j = 0 for the lower and j = 1 for the upper bound.
# M: mass in the loop; m: mass of the lepton whose moment is computed.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import roots_legendre, eval_legendre, iv, ive, kve


def recurrence(u, w, count):
    """Orthonormal-polynomial recurrence of a discrete measure."""
    diag, off = np.zeros(count), np.zeros(count)
    mass = w.sum()
    previous, current, b = np.zeros_like(u), np.ones_like(u) / np.sqrt(mass), 0.0
    for k in range(count):
        diag[k] = np.sum(w * u * current**2)
        new = (u - diag[k]) * current - b * previous
        b = np.sqrt(np.sum(w * new**2))
        off[k] = b
        previous, current = current, new / b
    return diag, off, mass


def rule_from_matrix(diag, off, mass):
    matrix = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
    nodes, vectors = np.linalg.eigh(matrix)
    return nodes, mass * vectors[0]**2


def gauss(rec, N):
    return rule_from_matrix(rec[0][:N], rec[1][:N - 1], rec[2])


def radau(rec, N):
    """N+1 nodes, one of them fixed at u = 0."""
    diag, off, mass = rec
    matrix = (np.diag(diag[:N]) + np.diag(off[:N - 1], 1)
              + np.diag(off[:N - 1], -1))
    rhs = np.zeros(N)
    rhs[-1] = off[N - 1]**2
    last = np.linalg.solve(matrix, rhs)[-1]
    nodes, weights = rule_from_matrix(np.append(diag[:N], last), off[:N], mass)
    assert abs(nodes[0]) < 1e-13
    nodes[0] = 0.0
    return nodes, weights


def rational(z, rule):
    nodes, weights = rule
    return (weights / (1 + np.outer(np.atleast_1d(z), nodes))).sum(axis=1)


# Spectral measure, made polynomial by u = 1 - v^2
v, wv = roots_legendre(1600)
wv, v = wv[v > 0], v[v > 0]
u_ref = (1 - v) * (1 + v)
w_ref = wv * 2 * v**2 * (1 + u_ref / 2)
REC = recurrence(u_ref, w_ref, 258)


def phi(z):
    z = np.atleast_1d(np.asarray(z, float))
    big, small = np.maximum(z, 1), np.minimum(z, 1)
    closed = (-5 / 3 + 1 / big + (1 - 1 / (2 * big)) * np.sqrt(1 + 1 / big)
              * 2 * np.arcsinh(np.sqrt(big))) / big
    return np.where(z >= 1, closed, rational(small, (u_ref, w_ref)))


def loop_feynman(z):
    """z Phi(z) from the Feynman-parameter form of the loop."""
    return 12 * quad(lambda y: y * (1 - y) * np.log1p(4 * y * (1 - y) * z),
                     0, 0.5, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


# Dirac matrices: pair-current trace and vertex numerator
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
G = [np.kron(pauli[2], np.eye(2))] + [np.kron(1j * pauli[1], s) for s in pauli]
metric = np.array([1.0, -1.0, -1.0, -1.0])


def slash(p):
    return sum(metric[i] * p[i] * G[i] for i in range(4))


one = np.eye(4)
M_t, k_t = 0.7, 1.3
E_t = np.hypot(M_t, k_t)
pa, pb = np.array([E_t, 0, 0, k_t]), np.array([E_t, 0, 0, -k_t])
trace = -sum(metric[i] * np.trace((slash(pa) + M_t * one) @ G[i]
             @ (slash(pb) - M_t * one) @ G[i]) for i in range(4))
assert abs(trace - 4 * (4 * E_t**2 + 2 * M_t**2)) < 1e-10

m_t = 1.1


def on_shell(k):
    k = np.array(k)
    return np.append(np.sqrt(m_t**2 + k @ k), k)


p_in, p_out = on_shell([0.3, -0.2, 0.5]), on_shell([-0.4, 0.6, 0.1])
q = p_out - p_in
photon_par, par_x, par_y = 0.35, 0.2, 0.45
left, right = slash(p_out) + m_t * one, slash(p_in) + m_t * one


def vertex_numerator(par):
    k = photon_par * p_in - par * q
    return np.array([left @ sum(metric[n] * G[n] @ (slash(k + q) + m_t * one)
                     @ G[mu] @ (slash(k) + m_t * one) @ G[n] for n in range(4))
                     @ right for mu in range(4)])


target = (vertex_numerator(par_x) + vertex_numerator(par_y)).ravel() / 2
basis = np.array([
    np.array([left @ G[mu] @ right for mu in range(4)]).ravel(),
    np.array([(p_in + p_out)[mu] * left @ right for mu in range(4)]).ravel()]).T
coef = np.linalg.lstsq(basis, target, rcond=None)[0]
assert np.max(abs(basis @ coef - target)) < 1e-10
assert abs(coef[1] - 2 * m_t * photon_par * (1 - photon_par)) < 1e-10

# Spectral and Feynman forms of the polarization agree
for z in (0.3, 1.7, 50.0, 1e4):
    assert abs(z * phi(z)[0] - loop_feynman(z)) < 1e-9

# Exact remainders
for N, z in ((2, 5.0), (4, 60.0)):
    nodes_g, nodes_r = gauss(REC, N)[0], radau(REC, N)[0][1:]
    P = np.prod(u_ref[:, None] - nodes_g, axis=1) / np.prod(-1 / z - nodes_g)
    S = np.prod(u_ref[:, None] - nodes_r, axis=1) / np.prod(-1 / z - nodes_r)
    low = np.sum(w_ref * P**2 / (1 + z * u_ref))
    up = z * np.sum(w_ref * u_ref * S**2 / (1 + z * u_ref))
    assert abs(low - (phi(z) - rational(z, gauss(REC, N)))[0]) < 1e-12
    assert abs(up - (rational(z, radau(REC, N)) - phi(z))[0]) < 1e-12

# Pade approximants from Taylor coefficients, at 120 digits: ordering,
# monotonicity and explicit error bounds hold strictly, with no allowance.
# The double-precision quadrature rules are compared with the same values.
mp.mp.dps = 120
moments = [6 * mp.mpf(4)**(k + 1) * mp.beta(k + 3, k + 3) / (k + 1)
           for k in range(26)]
taylor = [(-1)**k * c for k, c in enumerate(moments)]


def phi_mp(z):
    return (-mp.mpf(5) / 3 + 1 / z + (1 - 1 / (2 * z)) * mp.sqrt(1 + 1 / z)
            * 2 * mp.asinh(mp.sqrt(z))) / z


def pade_values(top, bottom, points):
    num, den = mp.pade(taylor[:top + bottom + 1], top, bottom)
    return [mp.polyval(num[::-1], z) / mp.polyval(den[::-1], z) for z in points]


z_mp = [mp.mpf(10)**(mp.mpf(j) / 4) for j in range(-4, 21)]
z_float = np.array([float(z) for z in z_mp])
exact_mp = [phi_mp(z) for z in z_mp]
eta_mp = [mp.asinh(1 / mp.sqrt(z)) for z in z_mp]


def deviation(double_values, precise_values):
    return max(abs(float(mp.mpf(float(d)) - p))
               for d, p in zip(double_values, precise_values))


rounding = deviation(phi(z_float), exact_mp)
old_low, old_up = [mp.mpf(0)] * len(z_mp), [mp.inf] * len(z_mp)
for N in range(1, 13):
    low, up = pade_values(N - 1, N, z_mp), pade_values(N, N, z_mp)
    for i, exact in enumerate(exact_mp):
        assert old_low[i] < low[i] < exact < up[i] < old_up[i]
        assert exact - low[i] <= exact / mp.cosh(2 * N * eta_mp[i])**2
        assert up[i] - exact <= exact / mp.sinh((2 * N + 1) * eta_mp[i])**2
    rounding = max(rounding, deviation(rational(z_float, gauss(REC, N)), low),
                   deviation(rational(z_float, radau(REC, N)), up))
    old_low, old_up = low, up
assert rounding < 1e-11

# Legendre comparison measure: closed errors and two-sided sandwich
uu = np.linspace(0, 1, 1001)
density = np.sqrt(1 - uu) * (1 + uu / 2)
assert np.all(density <= 1 + 1e-15) and np.all((1 - uu)**2 <= density + 1e-15)
t_leg, w_leg = roots_legendre(80)
LEG = recurrence((1 + t_leg) / 2, w_leg / 2, 12)


def legendre_q(n, y):
    root = np.sqrt(y * y - 1)
    return quad(lambda t: (y + root * np.cosh(t))**(-n - 1), 0, 40,
                epsabs=1e-13, epsrel=1e-11, limit=200)[0]


for z in (1.0, 10.0, 100.0, 1000.0):
    y = 1 + 2 / z
    Q = [legendre_q(n, y) for n in range(8)]
    P = [eval_legendre(n, y) for n in range(8)]
    direct = np.log1p(z) / z
    low_leg = [direct - rational(z, gauss(LEG, n))[0] for n in range(1, 7)]
    up_leg = [rational(z, radau(LEG, n))[0] - direct for n in range(1, 7)]
    for n in range(1, 7):
        assert abs(low_leg[n - 1] - 2 * Q[n] / (z * P[n])) < 1e-10
        assert abs(up_leg[n - 1] - 2 * (Q[n] - Q[n + 1])
                   / (z * (P[n + 1] - P[n]))) < 1e-10
        sum_p = sum((2 * k + 1) * P[k] for k in range(n + 1))
        sum_q = sum((2 * k + 1) * Q[k] for k in range(n + 1))
        assert abs((n + 1) * (P[n + 1] - P[n]) / ((y - 1) * sum_p) - 1) < 1e-9
        assert abs((n + 1) * (Q[n] - Q[n + 1]) - 1 + (y - 1) * sum_q) < 1e-8
        assert P[n] >= iv(0, n * np.arccosh(y)) - 1e-12
    for n in range(1, 6):
        err_low = (phi(z) - rational(z, gauss(REC, n)))[0]
        err_up = (rational(z, radau(REC, n)) - phi(z))[0]
        for err, leg in ((err_low, low_leg), (err_up, up_leg)):
            assert (1 + 1 / z)**2 * leg[n] <= err <= leg[n - 1]

# g-2 integral in units of (alpha/pi)^2, x = 1/(1+exp(-t))
step = 0.1
t_grid = np.arange(-400, 401) * step
x_grid, rest = 1 / (1 + np.exp(-t_grid)), 1 / (1 + np.exp(t_grid))


class Loop:
    def __init__(self, kappa):
        self.kappa = kappa
        self.z = kappa * x_grid**2 / rest
        self.weight = step * kappa * x_grid**3 * rest / 3
        self.phi = phi(self.z)
        self.exact = np.sum(self.weight * self.phi)

    def errors(self, N):
        low = np.sum(self.weight * (self.phi - rational(self.z, gauss(REC, N))))
        up = np.sum(self.weight * (rational(self.z, radau(REC, N)) - self.phi))
        return low, up

    def proven(self, N):
        eta = np.arcsinh(1 / np.sqrt(self.z))
        low = self.phi / np.cosh(np.minimum(2 * N * eta, 300))**2
        up = self.phi / np.sinh(np.minimum((2 * N + 1) * eta, 300))**2
        return np.sum(self.weight * low), np.sum(self.weight * up)

    def order_for(self, relative_width):
        lo, hi = 0, 256
        assert sum(self.errors(hi)) < relative_width * self.exact
        while hi - lo > 1:
            mid = (lo + hi) // 2
            if sum(self.errors(mid)) < relative_width * self.exact:
                hi = mid
            else:
                lo = mid
        return hi


mass_ratio = sc.physical_constants['muon-electron mass ratio'][0]
same, electron = Loop(0.25), Loop(mass_ratio**2 / 4)
closed_same = 119 / 36 - np.pi**2 / 3
assert abs(same.exact - closed_same) < 1e-12


def nested_integral(kappa):
    f = lambda x: (1 - x) * loop_feynman(kappa * x * x / (1 - x)) / 3
    edges = (0, 0.01, 0.1, 0.5, 1)
    return sum(quad(f, a, b, epsabs=1e-9, epsrel=1e-8)[0]
               for a, b in zip(edges[:-1], edges[1:]))


nested_electron = nested_integral(electron.kappa)
assert abs(nested_electron - electron.exact) < 1e-7

C = [quad(lambda t: t**3 * kve(j, t) / ive(j, t) * np.exp(-2 * t), 0, 40,
          epsabs=1e-12)[0] for j in (0, 1)]


def law_ratio(loop, N, errors):
    return [errors[j] * 12 * N**4 / (loop.kappa**2 * C[j]) for j in (0, 1)]


orders_same, orders_el = (1, 2, 4, 8, 16, 32, 64), (1, 4, 16, 32, 64, 128, 256)
data_same = {N: same.errors(N) for N in orders_same}
data_el = {N: electron.errors(N) for N in orders_el}
for loop, data in ((same, data_same), (electron, data_el)):
    for N, err in data.items():
        bound = loop.proven(N)
        assert 0 < err[0] <= bound[0] and 0 < err[1] <= bound[1]
r32, r64 = (law_ratio(same, N, data_same[N]) for N in (32, 64))
limits = [2 * r64[j] - r32[j] for j in (0, 1)]
# the remaining extrapolation error is of order 1/N^2
assert all(abs(value - 1) < 0.02 for value in limits)

print("All moments a in units of (alpha/pi)^2; z, u, kappa dimensionless")
print(f"moments mu0, mu1, mu2: {float(moments[0]):.6f} "
      f"{float(moments[1]):.6f} {float(moments[2]):.6f}")
g1, r1 = gauss(REC, 1), radau(REC, 1)
print(f"[0/1] of Phi: node {g1[0][0]:.6f}, weight {g1[1][0]:.6f}")
print(f"[1/1] of Phi: constant {r1[1][0]:.6f}, node {r1[0][1]:.6f}, "
      f"weight {r1[1][1]:.6f}")
z_show, N_show = 10.0, 4
p_show = phi(z_show)[0]
e_show = np.arcsinh(1 / np.sqrt(z_show))
l_show = rational(z_show, gauss(REC, N_show))[0]
u_show = rational(z_show, radau(REC, N_show))[0]
print(f"z = {z_show:.0f}, N = {N_show}: lower {l_show:.9f}, "
      f"Phi {p_show:.9f}, upper {u_show:.9f}")
print(f"  errors: lower {p_show-l_show:.3e}, upper {u_show-p_show:.3e}")
print(f"  proven limits: {p_show/np.cosh(2*N_show*e_show)**2:.3e}, "
      f"{p_show/np.sinh((2*N_show+1)*e_show)**2:.3e}")
print(f"largest double-precision deviation, N = 1 to 12: {rounding:.1e}")
print(f"C0 = {C[0]:.6f}, C1 = {C[1]:.6f}")
for name, loop, data in (("same-lepton loop", same, data_same),
                         ("electron loop in muon", electron, data_el)):
    print(f"{name}: kappa = {loop.kappa:.6f}, a = {loop.exact:.10f}")
    for N, err in data.items():
        print(f" N={N:3d} bracket {loop.exact-err[0]:.10f} "
              f"{loop.exact+err[1]:.10f} errors {err[0]:.3e} {err[1]:.3e}")
    keys = list(data)
    for a, b in zip(keys[-3:-1], keys[-2:]):
        slopes = [np.log(data[a][j] / data[b][j]) / np.log(b / a) for j in (0, 1)]
        print(f" decay exponent N={a} to {b}: lower {slopes[0]:.3f}, "
              f"upper {slopes[1]:.3f}")
    N = keys[-1]
    ratio, bound = law_ratio(loop, N, data[N]), loop.proven(N)
    print(f" error/law at N={N}: lower {ratio[0]:.4f}, upper {ratio[1]:.4f}")
    print(f" proven error limits at N={N}: {bound[0]:.3e}, {bound[1]:.3e}")
print(f"same loop, error/law at N=32: {r32[0]:.4f}, {r32[1]:.4f}")
print(f"same loop, error/law extrapolated: {limits[0]:.4f}, {limits[1]:.4f}")
print(f"same loop, closed value: {closed_same:.10f}")
print(f"electron loop, nested integral: {nested_electron:.8f}")
print(f"smallest N, same loop, relative width < 1e-6: {same.order_for(1e-6)}")
print(f"smallest N, electron loop, relative width < 1e-2: "
      f"{electron.order_for(1e-2)}")
print(f"muon/electron mass ratio: {mass_ratio:.6f}")
scale = (sc.fine_structure / np.pi)**2
print(f"(alpha/pi)^2 = {scale:.8e}")
print(f"a, same loop, dimensionless: {same.exact*scale:.6e}")
print(f"a, electron loop in muon, dimensionless: {electron.exact*scale:.6e}")
print("all tests passed")
```

It prints:

```
All moments a in units of (alpha/pi)^2; z, u, kappa dimensionless
moments mu0, mu1, mu2: 0.800000 0.342857 0.203175
[0/1] of Phi: node 0.428571, weight 0.800000
[1/1] of Phi: constant 0.221429, node 0.592593, weight 0.578571
z = 10, N = 4: lower 0.213894916, Phi 0.215686394, upper 0.217053563
  errors: lower 1.791e-03, upper 1.367e-03
  proven limits: 5.856e-03, 3.210e-03
largest double-precision deviation, N = 1 to 12: 7.1e-13
C0 = 1.004534, C1 = 2.330288
same-lepton loop: kappa = 0.250000, a = 0.0156874219
 N=  1 bracket 0.0150691078 0.0162459590 errors 6.183e-04 5.585e-04
 N=  2 bracket 0.0155868088 0.0158099826 errors 1.006e-04 1.226e-04
 N=  4 bracket 0.0156764042 0.0157046808 errors 1.102e-05 1.726e-05
 N=  8 bracket 0.0156864897 0.0156891570 errors 9.322e-07 1.735e-06
 N= 16 bracket 0.0156873537 0.0156875624 errors 6.812e-08 1.406e-07
 N= 32 bracket 0.0156874173 0.0156874319 errors 4.608e-09 1.006e-08
 N= 64 bracket 0.0156874216 0.0156874225 errors 2.997e-10 6.741e-10
 decay exponent N=16 to 32: lower 3.886, upper 3.804
 decay exponent N=32 to 64: lower 3.943, upper 3.900
 error/law at N=64: lower 0.9610, upper 0.9319
 proven error limits at N=64: 1.714e-09, 2.345e-09
electron loop in muon: kappa = 10688.280683, a = 1.0942583094
 N=  1 bracket 0.2977529084 263.1223615741 errors 7.965e-01 2.620e+02
 N=  4 bracket 0.6043619676 45.5092903203 errors 4.899e-01 4.442e+01
 N= 16 bracket 0.9036496109 4.7870668838 errors 1.906e-01 3.693e+00
 N= 32 bracket 1.0051614980 1.9647128195 errors 8.910e-02 8.705e-01
 N= 64 bracket 1.0633069689 1.2671789969 errors 3.095e-02 1.729e-01
 N=128 bracket 1.0869792503 1.1212518441 errors 7.279e-03 2.699e-02
 N=256 bracket 1.0931681122 1.0973751653 errors 1.090e-03 3.117e-03
 decay exponent N=64 to 128: lower 2.088, upper 2.679
 decay exponent N=128 to 256: lower 2.739, upper 3.114
 error/law at N=256: lower 0.4896, upper 0.6034
 proven error limits at N=256: 8.216e-03, 1.342e-02
same loop, error/law at N=32: 0.9235, 0.8693
same loop, error/law extrapolated: 0.9984, 0.9944
same loop, closed value: 0.0156874219
electron loop, nested integral: 1.09425831
smallest N, same loop, relative width < 1e-6: 32
smallest N, electron loop, relative width < 1e-2: 190
muon/electron mass ratio: 206.768283
(alpha/pi)^2 = 5.39549026e-06
a, same loop, dimensionless: 8.464133e-08
a, electron loop in muon, dimensionless: 5.904060e-06
all tests passed
```
